# In-plane heat conduction in a film with one mirror surface: test program

```python
"""
In-plane heat conduction in a gray film with one mirror and one diffuse surface.
Result under test:  k_mirror(d) = k_diffuse(2 d) = k_bulk * F(2 d / L),
    F(s) = 1 - 3/(8 s) + 3/(2 s) * (E3(s) - E5(s)).
d: film thickness, L: bulk mean free path, s: thickness / mean free path,
En: exponential integrals, mu: |cosine| of the angle to the film normal
(with its sign in random_flights),
p: specularity (fraction of carriers reflected as by a mirror).
The bottom surface (z = 0) is the mirror, the top surface (z = d) is diffuse.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import expn

nodes, weights = np.polynomial.legendre.leggauss(48)
MU, W = 0.5 * (nodes + 1), 0.5 * weights


def F(s):
    """Closed formula for a film with two diffuse surfaces."""
    return 1 - 3 / (8 * s) + 1.5 / s * (expn(3, s) - expn(5, s))


def transport(s, p_bottom, p_top, cells=1500):
    """Finite-difference Boltzmann solution; returns mean flux and profile."""
    h = s / cells / MU
    keep, gain = (1 - h / 2) / (1 + h / 2), h / (1 + h / 2)

    def sweep(g):
        values = np.empty((cells, MU.size))
        for i in range(cells):
            new = keep * g + gain
            values[i] = 0.5 * (g + new)
            g = new
        return g, values

    up_start = np.zeros_like(MU)
    for _ in range(80):
        up_end, up = sweep(up_start)
        down_end, down = sweep(p_top * up_end)
        new_start = p_bottom * down_end
        change = np.max(np.abs(new_start - up_start))
        up_start = new_start
        if change < 1e-9:
            break
    assert change < 1e-9
    profile = 0.75 * (up + down[::-1]) @ (W * (1 - MU**2))
    return profile.mean(), profile


def random_flights(s, mirror_bottom, number, rng, duration=7.0):
    """k/k_bulk from the velocity correlation of random flights (L = v = 1)."""
    z = s * rng.random(number)
    mu = rng.uniform(-1, 1, number)
    phi = 2 * np.pi * rng.random(number)
    side = np.sqrt(1 - mu**2)
    vx, vy = side * np.cos(phi), side * np.sin(phi)
    state = np.array([z, mu, vx, vy, vx, vy, 0 * z, 0 * z,
                      0 * z + duration, rng.exponential(size=number)])
    samples = []
    while state.shape[1]:
        z, mu, vx, vy, vx0, vy0, x, y, left, free = state
        to_wall = np.where(mu > 0, (s - z) / mu, -z / mu)
        step = np.minimum(np.minimum(to_wall, free), left)
        finished = left <= np.minimum(to_wall, free)
        hit = (~finished) & (to_wall <= free)
        inside = (~finished) & (~hit)
        x += vx * step
        y += vy * step
        z += mu * step
        left -= step
        free -= step
        top, bottom = hit & (mu > 0), hit & (mu < 0)
        z[top], z[bottom] = s, 0.0
        m = z.size
        fresh = inside | top
        if mirror_bottom:
            mu[bottom] *= -1
        else:
            fresh = fresh | bottom
            mu[bottom] = np.sqrt(1 - rng.random(bottom.sum()))
        mu[top] = -np.sqrt(1 - rng.random(top.sum()))
        mu[inside] = rng.uniform(-1, 1, inside.sum())
        free[inside] = rng.exponential(size=inside.sum())
        phi = 2 * np.pi * rng.random(m)
        side = np.sqrt(1 - mu**2)
        vx[fresh] = (side * np.cos(phi))[fresh]
        vy[fresh] = (side * np.sin(phi))[fresh]
        samples.append(1.5 * (vx0 * x + vy0 * y)[finished])
        state = state[:, ~finished]
    samples = np.concatenate(samples)
    return samples.mean(), samples.std() / np.sqrt(samples.size)


def one_diffuse(s, specularity):
    """Bottom specularity is a function of mu, top surface is diffuse."""
    def lost(mu):
        e = np.exp(-s / mu)
        return (mu - mu**3) * (1 - e) * (2 - specularity(mu) * (1 - e))
    return 1 - 0.75 / s * quad(lost, 0, 1, epsabs=1e-11)[0]


def equal_surfaces(s, p):
    """Both surfaces have the same constant specularity p."""
    def lost(mu):
        e = np.exp(-s / mu)
        return (mu - mu**3) * (1 - e) * (1 - p) / (1 - p * e)
    return 1 - 1.5 / s * quad(lost, 0, 1, epsabs=1e-11)[0]


# Example inputs: rough typical values for a silicon layer on oxide
d, L, k_bulk = 50.0, 300.0, 150.0             # nm, nm, W/(m K)
roughness, wavelength = 0.2, 2.0              # nm, nm
T_ref, T_hot, exponent = 300.0, 380.0, 1.3    # K, K, power of 1/T
t_oxide, k_oxide = 150.0, 1.4                 # nm, W/(m K)
path_min, path_max = 30.0, 10000.0            # nm, log-uniform spread
s = d / L

# Main result and diffuse reference from the transport equation
worst = 0.0
for ratio in (0.1, s, 1.0, 3.0):
    mixed, _ = transport(ratio, 1.0, 0.0)
    diffuse, _ = transport(ratio, 0.0, 0.0)
    worst = max(worst, abs(mixed - F(2 * ratio)), abs(diffuse - F(ratio)))
assert worst < 1e-4

# Flux profile: half of the doubled film, and the values at both surfaces
mixed_s, profile = transport(s, 1.0, 0.0)
_, doubled = transport(2 * s, 0.0, 0.0, cells=3000)
profile_gap = np.max(np.abs(profile - doubled[1500:]))
assert profile_gap < 1e-6
flux_mirror = 1 - 1.5 * (expn(2, s) - expn(4, s))
flux_wall = 0.5 - 0.75 * (expn(2, 2 * s) - expn(4, 2 * s))
assert abs(profile[0] - flux_mirror) < 2e-3
assert abs(profile[-1] - flux_wall) < 2e-3
assert np.all(np.diff(profile) < 1e-10)

# Random flights with cosine-law re-emission from diffuse surfaces
rng = np.random.default_rng(12345)
mc_mixed, err_mixed = random_flights(0.5, True, 300000, rng)
mc_double, err_double = random_flights(1.0, False, 300000, rng)
assert abs(mc_mixed - F(1.0)) < 4 * err_mixed
assert abs(mc_double - F(1.0)) < 4 * err_double
assert abs(mc_mixed - F(0.5)) > 20 * err_mixed

# Thin and thick limits, and bounds on the gain from the mirror
thin = 1e-3
thin_formula = 0.75 * thin * (np.log(1 / thin) + 1 - np.euler_gamma)
assert abs(thin_formula / F(thin) - 1) < 5e-4
assert abs((1 - F(20.0)) / (3 / 160) - 1) < 1e-6
grid = np.logspace(-3, 2, 200)
gains = F(2 * grid) / F(grid)
assert np.all((gains > 1) & (gains < 2)) and np.all(np.diff(gains) < 0)

# Imperfect mirror: linear interpolation; p = 0.5 on both gives another k
p_test = 0.6
linear = (1 - p_test) * F(s) + p_test * F(2 * s)
assert abs(transport(s, p_test, 0.0)[0] - linear) < 1e-4
half_half = equal_surfaces(s, 0.5)
assert abs(transport(s, 0.5, 0.5)[0] - half_half) < 1e-4
assert abs(half_half - F(2 * s)) > 0.01


# Roughness: specular share from the phase average over Gaussian heights.
# This p(mu) holds for a lateral correlation length much above the wavelength.
# All other reflection is counted as diffuse, which overstates the loss there,
# since such a surface scatters mostly close to the specular direction.
def rough_p(mu):
    return np.exp(-(4 * np.pi * roughness * mu / wavelength)**2)


heights = np.linspace(-8, 8, 4001) * roughness
density = np.exp(-heights**2 / (2 * roughness**2))
density /= density.sum()
for mu in (0.2, 0.6, 1.0):
    phase = 4 * np.pi * heights * mu / wavelength
    coherent = abs(np.sum(density * np.exp(1j * phase)))**2
    assert abs(coherent - rough_p(mu)) < 1e-8
rough = one_diffuse(s, rough_p)
assert abs(transport(s, rough_p(MU), 0.0)[0] - rough) < 1e-4
p_equivalent = (rough - F(s)) / (F(2 * s) - F(s))

# Other neglected effects for the example's own numbers
# (heating shortens the gray mean free path; heat capacity is held fixed)
u = (np.arange(4000) + 0.5) / 4000
paths = path_min * (path_max / path_min)**u
spread_mixed = k_bulk * np.mean(F(2 * d / paths))
spread_diffuse = k_bulk * np.mean(F(d / paths))
scale = (T_ref / T_hot)**exponent
k_hot = k_bulk * scale * F(2 * d / (L * scale))
k_mixed, k_thin, k_double = k_bulk * mixed_s, k_bulk * F(s), k_bulk * F(2 * s)
healing = np.sqrt(k_double * d * t_oxide / k_oxide)

print(f"film thickness d = {d:.0f} nm")
print(f"gray mean free path L = {L:.0f} nm")
print(f"bulk conductivity = {k_bulk:.0f} W/(m K)")
print(f"d/L = {s:.4f}, 2d/L = {2*s:.4f} (no unit)")
print(f"E3(d/L) = {expn(3, s):.6f}, E5(d/L) = {expn(5, s):.6f}")
print(f"E3(2d/L) = {expn(3, 2*s):.6f}, E5(2d/L) = {expn(5, 2*s):.6f}")
print(f"F(d/L) = {F(s):.4f}, F(2d/L) = {F(2*s):.4f}")
print(f"k, diffuse film of thickness d = {k_thin:.2f} W/(m K)")
print(f"k, diffuse film of thickness 2d = {k_double:.2f} W/(m K)")
print(f"k, mirror film, transport solver = {k_mixed:.2f} W/(m K)")
print(f"gain from the mirror = {k_double/k_thin:.3f} (ratio)")
print(f"sheet conductance, mirror film = {k_double*d/1000:.3f} uW/K")
print(f"sheet conductance, doubled film = {k_double*2*d/1000:.3f} uW/K")
print(f"flux at mirror / bulk flux = {flux_mirror:.4f}")
print(f"flux at diffuse wall / bulk flux = {flux_wall:.4f}")
print(f"largest solver-formula gap in k/k_bulk = {worst:.1e}")
print(f"random flights, mirror, d/L=0.5: {mc_mixed:.4f} +- {err_mixed:.4f}")
print(f"random flights, diffuse, d/L=1: {mc_double:.4f} +- {err_double:.4f}")
print(f"formula F(1) = {F(1.0):.4f}, F(0.5) = {F(0.5):.4f}")
for r in (0.001, 0.01, 0.1, 1.0, 10.0):
    print(f"d/L={r:g}: F(d/L)={F(r):.5f}, F(2d/L)={F(2*r):.5f}, "
          f"gain={F(2*r)/F(r):.3f}")
print(f"thin-film formula at d/L=0.001: {thin_formula:.5f}")
print(f"k, mirror of specularity {p_test} = {k_bulk*linear:.2f} W/(m K)")
print(f"k, specularity 0.5 on both = {k_bulk*half_half:.2f} W/(m K)")
print(f"rms roughness = {roughness} nm, wavelength = {wavelength} nm")
print(f"specularity at normal incidence = {rough_p(1.0):.3f}")
print(f"k with rough mirror = {k_bulk*rough:.2f} W/(m K)")
print(f"equivalent constant specularity = {p_equivalent:.3f}")
print(f"change of k, non-specular share diffuse = {100*(rough/F(2*s)-1):.1f} %")
print(f"path spread = {path_min:.0f} to {path_max:.0f} nm, log-uniform")
print(f"k with path spread, mirror film = {spread_mixed:.2f} W/(m K)")
print(f"k with path spread, diffuse film = {spread_diffuse:.2f} W/(m K)")
print(f"change of mirror k from spread = {100*(spread_mixed/k_double-1):.1f} %")
print(f"reference and hot temperature = {T_ref:.0f}, {T_hot:.0f} K")
print(f"assumed bulk power of 1/T = {exponent}")
print(f"hot bulk k = {k_bulk*scale:.2f} W/(m K), hot L = {L*scale:.1f} nm")
print(f"hot mirror-film k = {k_hot:.2f} W/(m K)")
print(f"change on heating: film {100*(k_hot/k_double-1):.1f} %, "
      f"bulk {100*(scale-1):.1f} %")
print(f"oxide: {t_oxide:.0f} nm thick, k = {k_oxide} W/(m K)")
print(f"healing length = {healing:.0f} nm, L/healing = {L/healing:.2f}")
print(f"wavelength / (2d) = {wavelength/(2*d):.3f}")
print("done: every assertion held")
```

Running it gives:

```
film thickness d = 50 nm
gray mean free path L = 300 nm
bulk conductivity = 150 W/(m K)
d/L = 0.1667, 2d/L = 0.3333 (no unit)
E3(d/L) = 0.371791, E5(d/L) = 0.200724
E3(2d/L) = 0.284893, E5(2d/L) = 0.161867
F(d/L) = 0.2896, F(2d/L) = 0.4286
k, diffuse film of thickness d = 43.44 W/(m K)
k, diffuse film of thickness 2d = 64.29 W/(m K)
k, mirror film, transport solver = 64.29 W/(m K)
gain from the mirror = 1.480 (ratio)
sheet conductance, mirror film = 3.215 uW/K
sheet conductance, doubled film = 6.429 uW/K
flux at mirror / bulk flux = 0.4662
flux at diffuse wall / bulk flux = 0.3252
largest solver-formula gap in k/k_bulk = 1.2e-08
random flights, mirror, d/L=0.5: 0.6919 +- 0.0039
random flights, diffuse, d/L=1: 0.6869 +- 0.0039
formula F(1) = 0.6839, F(0.5) = 0.5219
d/L=0.001: F(d/L)=0.00550, F(2d/L)=0.00996, gain=1.811
d/L=0.01: F(d/L)=0.03776, F(2d/L)=0.06522, gain=1.727
d/L=0.1: F(d/L)=0.20913, F(2d/L)=0.32301, gain=1.545
d/L=1: F(d/L)=0.68386, F(2d/L)=0.81911, gain=1.198
d/L=10: F(d/L)=0.96250, F(2d/L)=0.98125, gain=1.019
thin-film formula at d/L=0.001: 0.00550
k, mirror of specularity 0.6 = 55.95 W/(m K)
k, specularity 0.5 on both = 72.01 W/(m K)
rms roughness = 0.2 nm, wavelength = 2.0 nm
specularity at normal incidence = 0.206
k with rough mirror = 60.34 W/(m K)
equivalent constant specularity = 0.810
change of k, non-specular share diffuse = -6.2 %
path spread = 30 to 10000 nm, log-uniform
k with path spread, mirror film = 56.33 W/(m K)
k with path spread, diffuse film = 41.78 W/(m K)
change of mirror k from spread = -12.4 %
reference and hot temperature = 300, 380 K
assumed bulk power of 1/T = 1.3
hot bulk k = 110.31 W/(m K), hot L = 220.6 nm
hot mirror-film k = 55.03 W/(m K)
change on heating: film -14.4 %, bulk -26.5 %
oxide: 150 nm thick, k = 1.4 W/(m K)
healing length = 587 nm, L/healing = 0.51
wavelength / (2d) = 0.020
done: every assertion held
```
